Why alumina growth per cycle falls on heating at fixed methyl density

**Question.** Alumina is grown by alternate pulses of trimethylaluminium, Al(CH₃)₃, and water. Each metal pulse ends when the surface is crowded with methyl groups. Suppose that this crowding limit is the same on a hot surface as on a cooler one. Why does the hotter surface nevertheless take up less aluminium, and how much aluminium is lost with each reactive hydroxyl that heating removes?

**Answer.** The crowding limit fixes the number of methyl groups that can stay on the surface, not the number of aluminium atoms. Every aluminium atom arrives with three methyls. A hydroxyl can dispose of one of them by giving up its hydrogen, and the methyl then leaves as methane. Hydroxyls therefore make room for more precursor. Heating drives hydroxyls off as water before the metal pulse begins, so fewer methyls can be disposed of and fewer aluminium atoms fit under the same limit.

**What happens in the metal pulse**

Three surface reactions are enough for the argument. The precursor can bind at a hydroxyl:

Al(CH₃)₃ + OH → O–Al(CH₃)₂ + CH₄

A methyl already on the surface can react with another hydroxyl nearby:

Al–CH₃ + OH → Al–O + CH₄

The precursor can also split on an aluminium–oxygen pair of the surface, without any hydroxyl:

Al(CH₃)₃ + Al–O → O–Al(CH₃)₂ + Al–CH₃

The first reaction adds one aluminium and two methyls to the surface. The second adds no aluminium and removes one methyl. The third adds one aluminium and all three methyls. In these reactions each methane molecule uses up one methyl and one hydroxyl.

Let a be the number of aluminium atoms adsorbed in the pulse, m the number of methyls retained at its end, and h the number of hydroxyls that react, all per unit area. The surface is taken to carry no methyl at the start, because the preceding water pulse has removed them. If the water pulse leaves m₀ methyls behind, as it can on a cool real surface, m in the balance below becomes m − m₀, and heating that lowers m₀ opposes the effect of hydroxyl loss. Precursor decomposition and any other loss of methyl are excluded for now. The 3a methyls brought by the adsorbed aluminium are then either still present or gone as methane:

3a = m + h

a = (m + h)/3

The balance does not depend on the order of the reactions or on the share of each route. For small changes it gives

da = (dm + dh)/3

and at fixed retained methyl density, dm = 0,

da/dh = 1/3.

Each lost reactive hydroxyl thus removes one third of an adsorbed aluminium atom on average. Hydroxyls that would not have reacted do not enter h, and losing them costs nothing in this balance.

**What a third of an atom means**

No single atom is divided. To see the exchange in whole atoms, consider a surface on which every adsorbed aluminium has lost either one or two methyls, with densities n₁ and n₂. Counting hydroxyls used and methyls kept gives

n₁ + 2n₂ = h

2n₁ + n₂ = m

Twice the second equation minus the first eliminates n₂ and leaves 3n₁ = 2m − h. Twice the first minus the second eliminates n₁ and leaves 3n₂ = 2h − m. Hence

n₁ = (2m − h)/3, n₂ = (2h − m)/3

and their sum is (m + h)/3, as it must be. If three hydroxyls are lost at fixed m, n₁ rises by one atom and n₂ falls by two. Two atoms that kept one methyl each are replaced by one atom that keeps two. The methyl count is unchanged, and there is one aluminium atom fewer.

This mixture is possible when neither density is negative, that is, for m/2 ≤ h ≤ 2m. It is one possible composition, not a prediction: species that have lost no methyl or all three can also be present, and the total a is the same for given m and h.

**The same law from the whole cycle**

In steady growth the overall reaction must produce the oxide:

2 Al(CH₃)₃ + 3 H₂O → Al₂O₃ + 6 CH₄

This is three methanes per aluminium. The metal pulse releases h of them per unit area, and the water pulse releases the other m by removing the retained methyls. Again 3a = m + h.

The water needed is consistent with this. Let w be the water taken up per cycle, after subtracting what desorbs again. Its 2w hydrogen atoms leave as part of the m methanes of the water pulse or remain in the h hydroxyls that react in the next metal pulse. Therefore

2w = m + h = 3a, so w = 3a/2.

Each water molecule brings one oxygen atom, so the film receives 3/2 oxygen atoms per aluminium, the composition of Al₂O₃. Less hydroxyl means less growth, but not a film short of oxygen.

**When the methyl limit is reached**

The balance holds for any m. The slope of one third needs more: the pulse must end at the same m on both surfaces. Suppose that the hydroxyl-free route is open and the pulse is long enough. As long as a hydroxyl remains, either precursor can bind or a surface methyl can react with it. When the hydroxyls are gone, precursor can still split on Al–O pairs until there is no room for three more methyls, provided the pairs do not run out first. The final state is then set by h and the methyl limit, and faster reactions on a hot surface do not change it. Long enough here means long enough for methyl exchange to use up the hydroxyls, not merely for the surface to fill with methyls.

If this route is closed, each aluminium needs at least one hydroxyl to bind, so a ≤ h. Inserting the balance gives

(m + h)/3 ≤ h, hence m ≤ 2h.

With fewer than m/2 hydroxyls the methyl limit is out of reach. If methyl exchange is also slow, each hydroxyl binds one aluminium and two methyls stay with it. Then the retained density is 2h instead of a constant, and

da/dh = (2 + 1)/3 = 1.

A lost hydroxyl now costs a whole aluminium atom. Even when hydroxyls are plentiful, fast exchange can spend them on methyls already present before the surface fills. A slope of one third therefore requires that both pulses end at the same methyl density. Steric saturation ensures this if the crowding limit is the same on both surfaces, as supposed here. On a real surface the limit may shift somewhat with the arrangement of the methyls, and then the term dm/3 must be kept. Below the steric limit, with the hydroxyl-free route closed and binding and exchange competing at fixed odds 1 : r with r < 2, each hydroxyl adds (2 − r)/(1 + r) methyls on average. The retained density is then proportional to h and the slope is 1/(1 + r), one half for equal odds.

**How heating lowers h**

A model is needed for the hydroxyls that survive until the metal pulse. Let the water pulse restore the same density h₀ in every cycle. During the purge, neighbouring hydroxyls leave in pairs, each pair giving one water molecule and leaving one oxygen atom behind. Let the barriers E of the pairs be spread uniformly from E₁ to E₂, and let there be no readsorption. With Boltzmann's constant set to one, the temperature T is an energy. An escape attempt succeeds with probability exp(−E/T). After N attempts the pair is still there with probability

[1 − exp(−E/T)]ᴺ ≈ exp[−N exp(−E/T)]

where the approximation uses the small success probability of one attempt. Averaging over the barriers gives

h = h₀/(E₂ − E₁) · ∫ exp[−N exp(−E/T)] dE, from E₁ to E₂.

Substitute x = N exp(−E/T). Then dx = −(x/T) dE, so dE = −T dx/x. The minus sign reverses the limits:

h = h₀T/(E₂ − E₁) · ∫ (e⁻ˣ/x) dx, from x₂ to x₁

with x₁ = N exp(−E₁/T) and x₂ = N exp(−E₂/T). If the weakest pairs are almost all gone and the strongest almost all present, x₁ is large and x₂ small. The upper limit may then be taken as infinity. Integration by parts gives

∫ (e⁻ˣ/x) dx = −e^(−x₂) ln x₂ + ∫ e⁻ˣ ln x dx, both from x₂ to ∞.

For small x₂ the first term tends to −ln x₂. The last integral tends to its value from zero to infinity, which is −γ, with γ Euler's constant. Since −ln x₂ = E₂/T − ln N,

h = h₀[E₂ − T(ln N + γ)]/(E₂ − E₁).

The energy T(ln N + γ) acts as a depletion front. Pairs with barriers well below it have left, and pairs well above it remain. Heating moves the front upward in proportion to T, and with a uniform spread of barriers h falls linearly. At fixed N,

dh/dT = −h₀(ln N + γ)/(E₂ − E₁)

and, if every surviving hydroxyl reacts during the metal pulse, one third of this is the change of growth at fixed m:

da/dT = −h₀(ln N + γ)/[3(E₂ − E₁)].

Each departing water molecule takes two hydroxyls with it and so costs two thirds of an aluminium atom. The linear law fails when the front comes within a few T of the upper end of the barrier range: the error is about 1% at 3T and 16% at T. At the lower end it holds to about 1% until the front reaches E₁. Another distribution of barriers would change h(T), but not the factor of one third.

**A numerical case**

Take round model parameters: m = 0.050 Å⁻², h₀ = 0.120 Å⁻², barriers from 1.0 to 2.2 eV, and N = 10¹⁴. For scale, close-packed discs of radius 2.0 Å have a density of 0.0722 Å⁻². The chosen methyl density is 69% of that, so it fits on a flat surface, although discs of this size placed at random and never moved would jam earlier, near 0.043 Å⁻²; the comparison does not derive the limit.

Here ln N + γ = 32.813. At T = 0.040 eV (464 K) the front lies at 1.313 eV, and at T = 0.050 eV (580 K) at 1.641 eV. Both are more than seven times T from the nearer end of the range, so the linear law applies:

cold: h = 0.120 × (2.2 − 1.313)/1.2 = 0.0887 Å⁻²

hot: h = 0.120 × (2.2 − 1.641)/1.2 = 0.0559 Å⁻²

The adsorbed aluminium follows from the balance:

cold: a = (0.0500 + 0.0887)/3 = 0.0462 Å⁻²

hot: a = (0.0500 + 0.0559)/3 = 0.0353 Å⁻²

Heating removes 0.0328 hydroxyls and 0.0109 aluminium atoms per Å², in the ratio of three to one. With 0.035 aluminium atoms per Å³ of film, taken as the same at both temperatures, the growth per cycle falls from 0.0462/0.035 = 1.32 Å to 0.0353/0.035 = 1.01 Å.

The relative fall in growth is 24%, while the hydroxyl density falls by 37%. The difference comes from the constant m in the balance. Dividing da = dh/3 by a = (m + h)/3 gives

da/a = [h/(m + h)] · dh/h

and the bracket is 0.64 on the cold surface. If the hydroxyl-free route stays open, growth does not vanish even when h does: it tends to a = m/3, here 0.017 Å⁻².

In the mixture of one-exchange and two-exchange species, n₁ rises from 0.0038 to 0.0147 Å⁻² and n₂ falls from 0.0425 to 0.0206 Å⁻². The loss of n₂ is twice the gain of n₁, as the whole-atom argument requires.

A random simulation follows the three reactions event by event. Each event obeys the balance by construction, so the simulation tests something else: whether the surface reaches the methyl limit with no hydroxyl left. The simulated patch of 100,000 Å² has room for 5000 methyls. It treats crowding as a limit on their total number, not as a local geometry. With 8875 hydroxyls it ends with 4625 aluminium atoms, and with 5593 hydroxyls it ends with 3531. The ratio of the losses is 1094/3282 = 0.333. Changing the relative rate of methyl exchange by a factor of one hundred left the end point within the tested margin of less than one aluminium atom from the balance at full methyl coverage.

With the hydroxyl-free route closed and exchange slow, 1000 hydroxyls bind 1000 aluminium atoms and 2000 bind 2000. The slope is one, and the methyl counts of 2000 and 4000 remain below the limit. With 8875 hydroxyls and slow exchange, binding alone fills the limit at 2500 aluminium atoms. The simulation runs until no reaction is possible, and after 4250 exchanges the count is again 4625. A pulse that ended before these slow exchanges would stop near 2500 on both the cold and the hot surface, leaving many hydroxyls unreacted, and the loss of such hydroxyls would cost no aluminium. When binding and exchange are given equal weights, the end point varies from run to run; the run shown stops at 4631 methyls and 4502 aluminium atoms, somewhat above the expected average of h/2, about 4440 methyls. The balance still holds, since (4631 + 8875)/3 = 4502, but the surface is not sterically saturated. The numerical output follows the text.

**When hydroxyl loss is not the whole cause**

If the retained methyl density also changes on heating, the term dm/3 must be kept. Were m 10% lower on the hot surface, a would be 0.0336 instead of 0.0353 Å⁻². Of the total fall from 0.0462 Å⁻², about 87% would then come from hydroxyl loss and the rest from the lower methyl density.

A different assumption is that each aluminium always reacts with the same number f of hydroxyls. Then a = h/f and the slope is 1/f. With the cold value f = 1.92, the hot surface would take up only 0.0559/1.92 = 0.0291 Å⁻². Its retained methyl density would be (3 − f)a, which falls with a, contrary to the premise. At fixed m, f instead adjusts from 1.92 to 1.58: with fewer hydroxyls available, each aluminium keeps more of its methyls.

The methane released in the two pulses can separate these cases. At fixed m, heating lowers the methane of the metal pulse, h, but leaves that of the water pulse, m, unchanged. In the example the water pulse's share, m/(m + h), rises from 36% to 47%. At fixed f that share is (3 − f)/3 and does not change.

If heat also removes methyls without using hydroxyls, let d be their number per unit area, with the aluminium left behind. The balance becomes

3a = m + h + d.

At fixed m, growth then falls on heating only if h decreases by more than d increases. Precursor decomposition can therefore hide the effect of hydroxyl loss or reverse it. If whole precursor molecules desorb instead, the balance still describes what remains, but the retained methyl density may drop below its steric limit. The thickness per cycle also depends on film density: a denser hot film would be thinner for the same a, with no further loss of aluminium.

Computed values

```
methyl density m: 0.0500 1/A^2
methyl disc radius: 2.0 A
close-packed methyl limit: 0.0722 1/A^2
full hydroxyl density h0: 0.1200 1/A^2
barrier range: 1.0 to 2.2 eV
attempts N: 1.0e+14 (no unit)
ln N + gamma: 32.813 (no unit)
cold T: 0.040 eV = 464 K
cold depletion front: 1.313 eV
cold hydroxyl h: 0.08875 1/A^2
cold aluminium a: 0.04625 1/A^2
cold one-exchange n1: 0.00375 1/A^2
cold two-exchange n2: 0.04250 1/A^2
cold exchanges per Al: 1.919 (no unit)
cold growth per cycle: 1.321 A
hot T: 0.050 eV = 580 K
hot depletion front: 1.641 eV
hot hydroxyl h: 0.05593 1/A^2
hot aluminium a: 0.03531 1/A^2
hot one-exchange n1: 0.01469 1/A^2
hot two-exchange n2: 0.02062 1/A^2
hot exchanges per Al: 1.584 (no unit)
hot growth per cycle: 1.009 A
film Al number density: 0.035 1/A^3
hydroxyl lost on heating: 0.03281 1/A^2
aluminium lost on heating: 0.01094 1/A^2
relative growth loss: 23.6 %
da/dT formula: -1.0938 1/(A^2 eV)
da/dT simulation: -1.0940 1/(A^2 eV)
patch area: 100000 A^2; methyl cap: 5000 groups
simulation cold: OH 8875, Al 4625, methyl 5000
simulation hot: OH 5593, Al 3531, methyl 5000
simulated Al lost per OH lost: 0.33333 (no unit)
OH-only, scarce: OH 1000, Al 1000, methyl 2000
OH-only, scarce: OH 2000, Al 2000, methyl 4000
OH-only scarce slope: 1.000 Al per OH
OH-only cold, slow exchange: Al 4625, methyl 5000
OH-only cold, equal weights: Al 4502, methyl 4631
cycle balance: 1.5 water per Al
cycle balance: 3.0 methane per Al
change of n1, n2 for 3 OH lost: +1, -2 atoms
hot a with 10% less methyl: 0.03364 1/A^2
hot a at fixed exchanges per Al: 0.02915 1/A^2
```
